# Cubic cold smearing: moments, occupation, entropy and the choice of $a$: test program

```python
# Cold-smearing family d_a(x) = (a x^3 - x^2 - 3 a x/2 + 3/2) w(x), w = exp(-x^2)/sqrt(pi),
# x = (mu - eps)/sigma, occupation f = int_{-inf}^x d, entropy S = -int_{-inf}^x t d dt,
# moments M_k = int x^k d.  Under test:
#  * d_a is the general cubic*Gaussian with M0=1, M1=M2=0; M3=3a/4, M4=-3/4, M5=15a/4
#  * f = erfc(-x)/2 + w [x/2 - a(2x^2-1)/4],  S = w [(1-2x^2)/4 + a x^3/2]
#  * a_m = -sqrt(2/3) is the only a with d >= 0 on x < r, r = sqrt(3/2)
#  * f >= 0 iff a_min <= a <= a* = sqrt(pi) e^{3/2} erfc(r) - r; overshoot least at a*
#  * F - F0 = a s^3 n'/8 + s^4 n''/32 + a s^5 n'''/32 + O(s^6) at fixed N
#    (s = sigma, n = density of states at the Fermi level, F = E - sigma*S_total)
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc, erfcx
from scipy.constants import physical_constants

SQPI, r = np.sqrt(np.pi), np.sqrt(1.5)
w = lambda x: np.exp(-x*x)/SQPI
delta = lambda x, a: (a*x**3 - x**2 - 1.5*a*x + 1.5)*w(x)
occ = lambda x, a: 0.5*erfc(-x) + w(x)*(x/2 - a*(2*x*x - 1)/4)
ent = lambda x, a: w(x)*((1 - 2*x*x)/4 + a*x**3/2)
Q = lambda g, lo, hi: quad(g, lo, hi, epsabs=1e-13, epsrel=1e-12, limit=200)[0]
occ_quad = lambda x, a: Q(lambda t: delta(t, a), -9.0, x)

# symbolic: generality, moments, Hermite form, factorisation, discriminant
X, A, c0, c1, c2 = sp.symbols('x a c0 c1 c2', real=True)
G = [sp.integrate(X**k*sp.exp(-X**2), (X, -sp.oo, sp.oo))/sp.sqrt(sp.pi) for k in range(9)]
mom = lambda c, k: sum(cj*G[j + k] for j, cj in enumerate(c))
gen = [c0, c1, c2, A]
sol = sp.solve([mom(gen, 0) - 1, mom(gen, 1), mom(gen, 2)], [c0, c1, c2], dict=True)
P = A*X**3 - X**2 - 3*A*X/2 + sp.Rational(3, 2)
assert len(sol) == 1
assert sp.expand((c0 + c1*X + c2*X**2 + A*X**3).subs(sol[0]) - P) == 0
M = [sp.simplify(mom(gen, k).subs(sol[0])) for k in range(6)]
for got, want in zip(M, [1, 0, 0, 3*A/4, -sp.Rational(3, 4), 15*A/4]):
    assert sp.simplify(got - want) == 0
assert sp.expand(1 - sp.hermite(2, X)/4 + A*sp.hermite(3, X)/8 - P) == 0
assert sp.expand((X**2 - sp.Rational(3, 2))*(A*X - 1) - P) == 0
disc = sp.discriminant(P, X)
assert sp.expand(disc - sp.Rational(3, 2)*(3*A**2 - 2)**2) == 0
a_m = -np.sqrt(2/3)
assert abs(float(min(sp.solve(disc, A))) - a_m) < 1e-14
print("moments M0..M5:", M)
print("discriminant:", sp.factor(disc))

# closed forms of f and S against quadrature; dS/df, d2S/df2; integral identities
for a in (0.7, 0.0, -0.5634, a_m, -2.0):
    for x in (-2.5, -1.0, -0.2, 0.6, 1.7, 3.0):
        assert abs(occ(x, a) - occ_quad(x, a)) < 1e-11
        assert abs(ent(x, a) + Q(lambda t: t*delta(t, a), -9, x)) < 1e-11
    slope = lambda x, h=1e-5: (ent(x + h, a) - ent(x - h, a))/(occ(x + h, a) - occ(x - h, a))
    for x in (-0.2, 0.6):
        assert abs(slope(x) + x) < 1e-7
        curv = (slope(x + 1e-3) - slope(x - 1e-3))/(occ(x + 1e-3, a) - occ(x - 1e-3, a))
        assert abs(curv*delta(x, a) + 1) < 1e-4
    assert abs(Q(lambda t: ent(t, a), -9, 9)) < 1e-11
    assert abs(Q(lambda t: t*occ(t, a), -9, 0) + Q(lambda t: t*(occ(t, a) - 1), 0, 9)) < 1e-11
gauss_I = Q(lambda t: t*0.5*erfc(-t), -9, 0) + Q(lambda t: -t*0.5*erfc(t), 0, 9)
assert abs(gauss_I + 0.5*Q(lambda t: t*t*w(t), -9, 9)) < 1e-11
print(f"Gaussian: int x(f-theta) dx = {gauss_I:.6f}")

# monotonic tail: merge the two negative roots numerically, and scan a
def root_gap(a):
    z = np.sort(np.roots([a, -1, -1.5*a, 1.5]).real)
    return z[1] - z[0]
a_num = minimize_scalar(root_gap, bounds=(-1.5, -0.4), method='bounded',
                        options={'xatol': 1e-10}).x
assert abs(a_num - a_m) < 1e-6
xs = np.linspace(-5, 5, 10001)
left = xs[xs < r]
assert delta(left, a_m).min() > -1e-15
for a in np.linspace(-3, 1, 81):
    assert delta(left, a).min() < -1e-7
print(f"r = sqrt(3/2) = {r:.6f}")
print(f"a_m = {a_m:.7f}, from merging roots numerically {a_num:.7f}")

# positivity window: zero of the numerically located minimum of the quadrature f
def local_min(a, lo, hi):
    return minimize_scalar(lambda x: occ_quad(x, a), bounds=(lo, hi), method='bounded',
                           options={'xatol': 1e-8}).fun
a_star = SQPI*erfcx(r) - r
a_low = -1/brentq(lambda u: SQPI*u*erfcx(u) - 0.5, 0.1, 1.0, xtol=1e-14)
a_star_num = brentq(lambda a: local_min(a, -1.5, -0.8), -0.65, -0.5, xtol=1e-12)
a_low_num = brentq(lambda a: local_min(a, -1.0, 0.0), -3.0, -1.5, xtol=1e-12)
assert abs(a_star - a_star_num) < 1e-8 and abs(a_low - a_low_num) < 1e-8
overshoot = lambda a: -0.5*erfc(r) + w(r)*(r - a)/2
ok, ov = [], []
for a in np.linspace(-3, 1, 401):
    fx = occ(xs, a)
    assert (fx.min() >= 0) == (a_low <= a <= a_star)
    if fx.min() >= 0:
        assert abs(fx.max() - 1 - overshoot(a)) < 1e-6   # grid step 1e-3, quadratic maximum
        ok.append(a); ov.append(fx.max() - 1)
assert np.argmin(ov) == np.argmax(ok) and np.all(np.diff(ov) < 0)
assert occ_quad(-r, -0.5634) > 0 > occ_quad(-r, -0.5633)
print(f"erfc(r) = {erfc(r):.8f}, w(r) = {w(r):.8f}, sqrt(pi) e^1.5 erfc(r) = {SQPI*erfcx(r):.7f}")
print(f"a* = {a_star:.7f} (numerical {a_star_num:.7f})")
print(f"a_min = {a_low:.7f} (numerical {a_low_num:.7f}), u = {-1/a_low:.7f}")
print(f"f(-r) at a=-0.5633: {occ(-r, -0.5633):.3e}; at a=-0.5634: {occ(-r, -0.5634):.3e}")
for a in (0.0, -0.5634, a_m):
    print(f"a={a:.4f}: M3={0.75*a:.5f} f(-r)={occ(-r, a):.6f} f(0)={occ(0., a):.6f} "
          f"overshoot={overshoot(a):.6f}")
ab = -0.5634
bump = 0.5*erfc(-1/ab) + ab*w(1/ab)/4
assert abs(bump - occ(xs[xs < -r], ab).max()) < 1e-7
print(f"a=-0.5634: tail bump at x=1/a={1/ab:.5f}, f={bump:.6f}, min delta(x<0)={delta(xs[xs < 0], ab).min():.6f}")
shifted = lambda x: (2 - np.sqrt(2)*x)*w(x - 1/np.sqrt(2))
Ms = [Q(lambda t: t**k*shifted(t), -9, 10) for k in range(4)]
assert np.allclose(Ms, [1, 0, 0, -1/np.sqrt(2)], atol=1e-10)
print(f"shifted-Gaussian form: M3={Ms[3]:.5f}, overshoot={Q(shifted, -9, np.sqrt(2)) - 1:.6f}")

# thermodynamics at fixed N on a set of levels eps with weights wt; a=None is Gaussian
def solve(eps, wt, N, eF, s, a):
    f = (lambda x: 0.5*erfc(-x)) if a is None else (lambda x: occ(x, a))
    S = (lambda x: w(x)/2) if a is None else (lambda x: ent(x, a))
    mu = brentq(lambda m: wt @ f((m - eps)/s) - N, eF - s/2, eF + s/2, xtol=1e-15)
    x = (mu - eps)/s
    E, St = wt @ (eps*f(x)), wt @ S(x)
    return mu, E, St, E - s*St, f(x)
terms = lambda a, s, d: np.array([a*s**3*d[0]/8, s**4*d[1]/32, a*s**5*d[2]/32])
e = sp.symbols('e')
derivs = lambda expr, e0: [float(sp.diff(expr, e, k).subs(e, e0)) for k in range(5)]

# free-electron gas, per electron, quadrature in q = sqrt(eps)
rs, sig = 4.0, 0.5
eF = 0.5*((9*np.pi/4)**(1/3)/rs)**2*physical_constants['Hartree energy in eV'][0]
n = derivs(1.5*sp.sqrt(e)/eF**1.5, eF)
gx, gw = np.polynomial.legendre.leggauss(600)
def gas(s, a):
    qm = np.sqrt(eF + 12*s)
    q = qm*(gx + 1)/2
    return solve(q*q, 3*q*q/eF**1.5*gw*qm/2, 1.0, eF, s, a)
E0 = 0.6*eF
print(f"gas: rs={rs} bohr, sigma={sig} eV, eF={eF:.5f} eV, E0={E0:.5f} eV, sigma/eF={sig/eF:.5f}")
print(f"n={n[0]:.6f} /eV, n'={n[1]:.6f} /eV^2, n''={n[2]:.6f} /eV^3")
print(f"n'''={n[3]:.6f} /eV^4, n''''={n[4]:.6f} /eV^5")
mu, E, St, F, _ = gas(sig, None)
assert abs((F - E0)/(-sig**2*n[0]/4) - 1) < 0.01
print(f"Gaussian: F-F0={1e3*(F - E0):.4f} meV (leading {-1e3*sig**2*n[0]/4:.4f}), E-E0={1e3*(E - E0):.4f} meV")
for a in (0.0, -0.5634, a_m):
    for s in (0.2, sig):     # tolerances bound the omitted sigma^6 and higher terms
        mu, E, St, F, _ = gas(s, a)
        T, u6 = terms(a, s, n[1:4]), n[0]*s**6/eF**4
        dE, dmu = T @ [-2, -3, -4], terms(a, s, n[2:5]).sum()/n[0]
        assert abs(F - E0 - T.sum()) < 0.015*u6
        assert abs(E - E0 - dE) < 0.08*u6
        assert abs(mu - eF - dmu) < 0.05*s**6/eF**5
        h = 1e-3
        assert abs((gas(s + h, a)[3] - gas(s - h, a)[3])/(2*h) + St) < 1e-7
    print(f"a={a:.4f}: F terms s^3,s^4,s^5 = {1e3*T[0]:.4f}, {1e3*T[1]:.4f}, {1e3*T[2]:.4f} meV")
    print(f"   F-F0 exact {1e3*(F - E0):.4f}, series {1e3*T.sum():.4f} meV; S_total={St:.6f}")
    print(f"   E-E0 exact {1e3*(E - E0):.4f}, series {1e3*dE:.4f} meV")
    print(f"   mu-eF exact {1e3*(mu - eF):.4f}, series {1e3*dmu:.4f} meV")

# spinless chain eps = -2 t cos k, t = 1 eV, filling 1/3, k-point sum, per site
Nk, s = 600, 0.1
eps = -2*np.cos(2*np.pi*(np.arange(Nk) + 0.5)/Nk)
eFc, E0c = -2*np.cos(np.pi/3), -2*np.sin(np.pi/3)/np.pi
m = derivs(1/(sp.pi*sp.sqrt(4 - e**2)), eFc)
print(f"chain: t=1 eV, Nk={Nk}, sigma={s} eV, eF={eFc:.4f} eV, E0={E0c:.6f} eV/site")
print(f"n={m[0]:.6f} /eV, n'={m[1]:.6f} /eV^2, n''={m[2]:.6f} /eV^3, n'''={m[3]:.6f} /eV^4")
for a in (0.0, -0.5634, a_m):
    mu, E, St, F, fk = solve(eps, np.full(Nk, 1/Nk), 1/3, eFc, s, a)
    T = terms(a, s, m[1:4]).sum()
    assert abs(F - E0c - T) < 0.02*s**6
    assert (fk.min() < 0) == (a == 0.0) and fk.max() > 1
    print(f"a={a:.4f}: F-F0 sum {1e6*(F - E0c):.4f}, series {1e6*T:.4f} ueV; "
          f"f min {fk.min():.5f}, max {fk.max():.5f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
moments M0..M5: [1, 0, 0, 3*a/4, -3/4, 15*a/4]
discriminant: 3*(3*a**2 - 2)**2/2
Gaussian: int x(f-theta) dx = -0.250000
r = sqrt(3/2) = 1.224745
a_m = -0.8164966, from merging roots numerically -0.8164966
erfc(r) = 0.08326452, w(r) = 0.12588771, sqrt(pi) e^1.5 erfc(r) = 0.6614189
a* = -0.5633259 (numerical -0.5633259)
a_min = -2.3107945 (numerical -2.3107945), u = 0.4327516
f(-r) at a=-0.5633: -1.632e-06; at a=-0.5634: 4.662e-06
a=0.0000: M3=0.00000 f(-r)=-0.035458 f(0)=0.500000 overshoot=0.035458
a=-0.5634: M3=-0.42255 f(-r)=0.000005 f(0)=0.420534 overshoot=0.070920
a=-0.8165: M3=-0.61237 f(-r)=0.015936 f(0)=0.384835 overshoot=0.086851
a=-0.5634: tail bump at x=1/a=-1.77494, f=0.002630, min delta(x<0)=-0.007759
shifted-Gaussian form: M3=-0.70711, overshoot=0.083315
gas: rs=4.0 bohr, sigma=0.5 eV, eF=3.13200 eV, E0=1.87920 eV, sigma/eF=0.15964
n=0.478927 /eV, n'=0.076457 /eV^2, n''=-0.012206 /eV^3
n'''=0.005846 /eV^4, n''''=-0.004666 /eV^5
Gaussian: F-F0=-29.8849 meV (leading -29.9329), E-E0=29.7880 meV
a=0.0000: F terms s^3,s^4,s^5 = 0.0000, -0.0238, 0.0000 meV
   F-F0 exact -0.0242, series -0.0238 meV; S_total=0.000196
   E-E0 exact 0.0735, series 0.0715 meV
   mu-eF exact 0.0248, series 0.0238 meV
a=-0.5634: F terms s^3,s^4,s^5 = -0.6731, -0.0238, -0.0032 meV
   F-F0 exact -0.7006, series -0.7001 meV; S_total=0.004267
   E-E0 exact 1.4330, series 1.4305 meV
   mu-eF exact 0.2547, series 0.2536 meV
a=-0.8165: F terms s^3,s^4,s^5 = -0.9754, -0.0238, -0.0047 meV
   F-F0 exact -1.0044, series -1.0039 meV; S_total=0.006096
   E-E0 exact 2.0437, series 2.0410 meV
   mu-eF exact 0.3580, series 0.3567 meV
chain: t=1 eV, Nk=600, sigma=0.1 eV, eF=-1.0000 eV, E0=-0.551329 eV/site
n=0.183776 /eV, n'=-0.061259 /eV^2, n''=0.122518 /eV^3, n'''=-0.285874 /eV^4
a=0.0000: F-F0 sum 0.3884, series 0.3829 ueV; f min -0.03537, max 1.03463
a=-0.5634: F-F0 sum 4.7542, series 4.7473 ueV; f min 0.00000, max 1.06953
a=-0.8165: F-F0 sum 6.7156, series 6.7080 ueV; f min 0.00000, max 1.08520
ALL CHECKS PASSED
```
